# When higher tunnel magnetoresistance barely improves magnetic field detectivity

Suppose that a magnetic sensor must resolve a weaker field at 10 Hz, and that its designer doubles the tunnel magnetoresistance from 100 % to 200 %. At fixed bias and fixed mid-point resistance the output signal grows by half. If the noise were fixed, the smallest detectable field would fall by one third. In the sensor worked out below it falls by 1.4 %, because most of the noise comes from the magnetization that also carries the signal, and it is amplified by the same factor.

## The sensor and its signal

The junction has a free layer with unit magnetization vector $\mathbf m$, at rest along $x$, and a reference layer magnetized along $y$. The field $b$ to be measured points along $y$. Fields are given in tesla, and $b$ is small.

The conductance follows from spin-conserving tunnelling. Let both electrodes have spin polarization $P$, so that fractions $(1\pm P)/2$ of their states belong to the two spin directions. Pairs of like spin have total weight

$$\left(\tfrac{1+P}{2}\right)^2+\left(\tfrac{1-P}{2}\right)^2=\tfrac{1+P^2}{2},$$

and pairs of unlike spin have the remaining weight $(1-P^2)/2$. If the magnetizations enclose an angle $\varphi$, the squared spin overlaps are $\cos^2(\varphi/2)=(1+\cos\varphi)/2$ for like spins and $\sin^2(\varphi/2)=(1-\cos\varphi)/2$ for unlike spins. Hence

$$G\propto \tfrac{1+P^2}{2}\,\tfrac{1+\cos\varphi}{2}+\tfrac{1-P^2}{2}\,\tfrac{1-\cos\varphi}{2}=\tfrac12(1+P^2\cos\varphi).$$

Here $\cos\varphi=m_y$. With $p=P^2$ and the mid-point conductance $G_m$,

$$G=G_m(1+p\,m_y).$$

The parallel and antiparallel values are $G_m(1\pm p)$, so the magnetoresistance ratio is

$$T=\frac{G_P-G_{AP}}{G_{AP}}=\frac{2p}{1-p},\qquad p=\frac{T}{T+2}.$$

Even an infinite $T$ gives only $p=1$.

A stiffness field $B_s$ holds the free layer along $x$, so a slow field tilts it by $m_y=b/B_s$. At fixed voltage $V$ the mid-point current is $I=VG_m$, and the gain is

$$\frac{dI}{db}=\frac{Ip}{B_s}.$$

## The counter-example at 10 Hz

The junction measures 10 µm × 10 µm. Its free layer is 5 nm thick, with $M_s=1200$ kA/m and $B_s=5$ mT. The temperature $\Theta$ is 300 K, the bias 50 mV, the mid-point resistance 100 Ω and the current 0.5 mA. When $T$ is changed, all of these are held fixed.

For $T=100\,\%$, $p=1/3$ and the gain is $0.5\ \text{mA}\times(1/3)/5\ \text{mT}=33.3$ µA/mT. For $T=200\,\%$, $p=1/2$ and the gain is 50 µA/mT. The signal grows by the factor 1.5.

**Magnetic noise.** Slow magnetic losses make the tilt lag behind the field by a small angle $\varepsilon=0.002$ rad. The proof below shows that they cause a field noise of one-sided density

$$S_{\rm slow}=\frac{4k\Theta\,\varepsilon B_s}{\omega M_s v},$$

where $v$ is the free-layer volume and $\omega=2\pi f$. With $v=5\times10^{-19}$ m³ and $k\Theta=4.14\times10^{-21}$ J,

$$S_{\rm slow}=\frac{4(4.14\times10^{-21})(0.002)(0.005)}{(2\pi\cdot10)(1.2\times10^{6})(5\times10^{-19})}\approx4.4\times10^{-15}\ \mathrm{T^2/Hz}.$$

Its root is 66.3 nT/√Hz. Multiplied by the two gains, this gives current noises of 2.21 and 3.31 nA/√Hz. Their ratio is 1.5, the same as that of the signals.

**Electrical noise.** Let $s_{\rm el}$ be the electrical current noise density divided by $I^2$. It has three parts:

$$s_{\rm el}=\frac{a}{Af}+\frac{2e}{I}\coth\frac{eV}{2k\Theta}+\left(\frac{e_n}{V}\right)^2 .$$

The first is barrier flicker, an empirical law with $a=10^{-9}$ µm² and junction area $A$.

The second is thermal and shot noise. Electrons cross forward and backward at rates $\Gamma_\pm$ in independent events. During a time $t$ the transferred charge has variance $e^2(\Gamma_++\Gamma_-)t$, so the averaged current has variance $e^2(\Gamma_++\Gamma_-)/t$. This average passes a noise bandwidth $1/(2t)$, which gives a density $2e^2(\Gamma_++\Gamma_-)$. At each energy the Fermi occupations give $\Gamma_+/\Gamma_-=e^{eV/k\Theta}$. Since $I=e(\Gamma_+-\Gamma_-)$, the density is $2eI\coth(eV/2k\Theta)$. The coth is 1.338 here.

The third part comes from an amplifier with voltage noise $e_n=1$ nV/√Hz. Across the junction this drives a current noise $G_me_n$, and division by $I=G_mV$ leaves $e_n/V$.

At 10 Hz flicker dominates this sum, with $a/(Af)=10^{-9}/(100\cdot10)=10^{-12}$ per Hz, and $\sqrt{s_{\rm el}}=1.00\times10^{-6}$ per √Hz. A relative current noise becomes a field noise when it is divided by the relative gain $p/B_s$. The electrical part is therefore $B_s\sqrt{s_{\rm el}}/p$, or 15.0 nT/√Hz at 100 % and 10.0 nT/√Hz at 200 %.

**Total.** Independent noises add in power:

$$T=100\,\%:\quad\sqrt{66.3^2+15.0^2}=68.0\ \mathrm{nT/\sqrt{Hz}},$$

$$T=200\,\%:\quad\sqrt{66.3^2+10.0^2}=67.0\ \mathrm{nT/\sqrt{Hz}}.$$

The unrounded totals differ by 1.4 %. Infinite magnetoresistance would give 66.5 nT/√Hz. The electrical part did fall by a third, but it was a small part of the whole.

## The same sensor at 1 MHz

At 1 MHz flicker is negligible, and

$$s_{\rm el}\approx(0.01+0.86+0.40)\times10^{-15}\ \mathrm{Hz^{-1}},$$

for flicker, thermal plus shot noise, and amplifier in that order. The root is $3.56\times10^{-8}$ per √Hz. The magnetic field noise is now 0.213 nT/√Hz, if the loss angle keeps its value up to this frequency, which is an assumption of the model. The electrical parts are 0.534 nT/√Hz at 100 % and 0.356 nT/√Hz at 200 %, and the totals are 0.575 and 0.415 nT/√Hz. Doubling $T$ now lowers the field noise by 28 %, close to the 33 % expected for purely electrical noise. This figure depends on what is held fixed. With the parallel or the antiparallel resistance fixed instead, at constant voltage or constant current, it lies between roughly 18 % and 33 %, while the 1.4 % at 10 Hz does not change. The value of a higher $T$ thus depends on the frequency at which the sensor is used.

## The general statement

Let the free layer be near thermal equilibrium, respond linearly and rotate uniformly, apart from small regions that cause the slow losses, let its fluctuations be independent of the electrical noise, let magnetic losses be small, and let the frequency lie far below the precession resonance of the layer, so that the response has magnitude $1/B_s$ to leading order. At fixed $V$ and $G_m$, the equivalent field noise density is

$$S_B=S_{\rm mag}+\frac{B_s^2s_{\rm el}}{p^2},\qquad S_{\rm mag}=\frac{4k\Theta}{\omega M_sv}\left(\varepsilon B_s+\frac{\alpha\omega}{\gamma}\right),$$

where $\alpha$ is the Gilbert damping and $\gamma$ the gyromagnetic ratio. $S_{\rm mag}$ does not contain $T$. If a change of $T$ leaves the free layer and $s_{\rm el}$ unaltered, a higher $T$ lowers the second term only. The field noise is strictly unchanged only for $s_{\rm el}=0$; where magnetic noise dominates, it is nearly unchanged.

## Proof

**Cancellation of the gain.** A magnetization fluctuation $\delta m$ and an electrical fluctuation $\delta I_{\rm el}$ add to the current

$$\delta I=Ip\,\delta m+\delta I_{\rm el}.$$

A field at frequency $\omega$ produces $m_y=\chi(\omega)b$, hence a current $Ip\chi b$. Dividing the noise by this gain gives the field that would imitate it:

$$\delta b=\frac{\delta m}{\chi}+\frac{\delta I_{\rm el}}{Ip\chi}.$$

The factor $Ip$ has dropped out of the first term and remains in the second. As the two are independent,

$$S_B=\frac{S_m}{|\chi|^2}+\frac{s_{\rm el}}{p^2|\chi|^2},$$

and $|\chi|=1/B_s$ gives the stated electrical term.

The cancellation does not need a fixed voltage. For a smooth readout $F(m_y)$, signal and magnetic noise are both multiplied by $F'$ to first order. At constant current, for example, the voltage is proportional to $1/(1+pm_y)=1-pm_y+p^2m_y^2-\dots$. The quadratic term is smaller than the linear one by $pm_y$. Equipartition, $\tfrac12M_svB_s\langle m_y^2\rangle=\tfrac12k\Theta$, gives an rms tilt of $1.2\times10^{-3}$, so for $p=1/2$ this correction is about $6\times10^{-4}$.

**Magnetic noise from magnetic loss.** Let $M=M_sv\,m_y$ be the moment along $y$, with energy $-Mb$ in the field. Hold a small $b$ for a long time and switch it off at $t=0$. The initial Boltzmann weights contain the factor $e^{Mb/k\Theta}\approx1+Mb/k\Theta$. With $\langle M\rangle=0$ at $b=0$, the later mean is

$$\langle M(t)\rangle=\frac{b}{k\Theta}C(t),\qquad C(t)=\langle M(0)M(t)\rangle .$$

If $R(t)$ is the response to a unit field impulse, the same mean is $b\int_t^\infty R(s)\,ds$. Differentiation gives $R=-C'/k\Theta$ for $t>0$. With time factor $e^{i\omega t}$ and $C(\infty)=0$, integration by parts yields

$$M_sv\,\chi=\int_0^\infty R\,e^{-i\omega t}dt=\frac{1}{k\Theta}\left[C(0)-i\omega\int_0^\infty C\,e^{-i\omega t}dt\right].$$

Its imaginary part is $-(\omega/k\Theta)\int_0^\infty C\cos\omega t\,dt$. The one-sided noise density of $M$ is $4\int_0^\infty C\cos\omega t\,dt$, and that of $m_y$ is smaller by $(M_sv)^2$. Therefore

$$S_m=\frac{4k\Theta}{\omega M_sv}(-\mathrm{Im}\,\chi).$$

Since $1/\chi=\chi^*/|\chi|^2$, division by $|\chi|^2$ gives

$$S_{\rm mag}=\frac{4k\Theta}{\omega M_sv}\,\mathrm{Im}\frac1\chi .$$

This uses only equilibrium and the average moment. It does not require the layer to turn as one rigid vector, provided $\chi$ is the true response of that average and the current senses that same average. If the barrier conductance varies over the area, the current senses a weighted average of $m_y$. The factor $Ip$ still cancels, but non-uniform fluctuations then enter the signal path, and in a uniform film the field noise exceeds this formula. The Gilbert term derived next does assume uniform rotation.

**Gilbert damping.** For uniform rotation the Landau–Lifshitz–Gilbert equation is

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}.$$

Near $\mathbf m=\hat x$ the fields are $B_y=b-B_sm_y$ and $B_z=-B_\perp m_z$, where $B_\perp=B_s+\mu_0M_s$ is the out-of-plane stiffness of a thin film without interface anisotropy. Such an anisotropy, present at CoFeB/MgO interfaces, lowers $B_\perp$, which enters only the small corrections below. Because $\hat x\times\mathbf B=(0,-B_z,B_y)$, the linear equations are

$$\dot m_y=-\gamma B_\perp m_z-\alpha\dot m_z,\qquad \dot m_z=-\gamma(b-B_sm_y)+\alpha\dot m_y .$$

At frequency $\omega$ the first gives $m_z=-i\omega m_y/(\gamma B_\perp+i\alpha\omega)$. The second reads $(\gamma B_s+i\alpha\omega)m_y-i\omega m_z=\gamma b$. Inserting $m_z$ and dividing by $\gamma m_y$,

$$\frac1\chi=\frac b{m_y}=B_s+\frac{i\alpha\omega}{\gamma}-\frac{\omega^2}{\gamma(\gamma B_\perp+i\alpha\omega)},$$

$$\mathrm{Im}\frac1\chi=\frac{\alpha\omega}{\gamma}\left[1+\frac{\omega^2}{(\gamma B_\perp)^2+\alpha^2\omega^2}\right].$$

The last term of $1/\chi$ lowers its real part by the fraction $\omega^2/(\gamma^2B_sB_\perp)$, about $2\times10^{-7}$ at 1 MHz, so $|\chi|=1/B_s$ holds well below the resonance at $\omega\approx\gamma\sqrt{B_sB_\perp}$. The second term in the bracket is $6\times10^{-10}$ at 1 MHz and can be dropped. What remains is the white noise $4k\Theta\alpha/(\gamma M_sv)$. For $\alpha=0.01$ its root is 40 pT/√Hz, far below the slow part at 10 Hz.

**Slow losses.** Let small regions of the layer jump between two states by thermal activation. A region with relaxation time $\tau$ follows $\tau\dot q+q=q_{\rm eq}(b)$, so its response carries the factor $1/(1+i\omega\tau)$. Activation times depend exponentially on barrier energy, so a flat spread of barriers is a flat spread of $\ln\tau$. If each interval $d\ln\tau$ contributes $g\,d\ln\tau/B_s$ to the static response, then with $u=\omega\tau$

$$-\mathrm{Im}\,\chi=\frac g{B_s}\int\frac{u}{1+u^2}\frac{du}{u}=\frac{g}{B_s}\,\frac\pi2,$$

for times that extend far to both sides of $1/\omega$. The loss angle $\varepsilon=\pi g/2$ is then independent of frequency. With $\chi=(1-i\varepsilon)/B_s$, $\mathrm{Im}(1/\chi)=\varepsilon B_s$ up to a relative error of order $\varepsilon^2$. Small losses add, which completes $S_{\rm mag}$.

The same spread makes the real response depend weakly on frequency. Its slow part is $(g/B_s)\int du/[u(1+u^2)]$, taken from $u=\omega\tau_{\min}\ll1$ to large $u$. As the antiderivative is $\ln(u/\sqrt{1+u^2})$, the integral is $-\ln(\omega\tau_{\min})$. Between $f_1$ and $f_2$ the response falls by the fraction $(2\varepsilon/\pi)\ln(f_2/f_1)$, which is 1.5 % from 10 Hz to 1 MHz. A single $B_s$ is adequate to that accuracy.

**A numerical test of the cancellation.** The full nonlinear equation was integrated with random thermal fields for 3000 copies of a uniformly rotating layer, in units with $\gamma=1$, $B_s=0.1$, $B_\perp=1$, $\alpha=0.3$ and $k\Theta/(M_sv)=10^{-4}$. The readout was $1/(1+pm_y)$. From $T=100\,\%$ to $200\,\%$ the signal grew by 1.5006 and the low-frequency noise by 1.5007. The field noise power was 1.04 times the white-noise formula in both cases. The sampling error of a variance from 3000 copies is $\sqrt{2/3000}=2.6\,\%$, so the excess is 1.5 standard errors. Both values of $T$ were read from the same trajectories, so the agreement of the two ratios shows only that the readout is nearly linear over these tilts. The value 1.04 tests the Gilbert term. Slow losses are not part of this simulation.

## Where more magnetoresistance pays

The two parts of $S_B$ are equal at

$$p_x=\frac{B_s\sqrt{s_{\rm el}}}{\sqrt{S_{\rm mag}}},\qquad T_x=\frac{2p_x}{1-p_x}.$$

At 10 Hz, $p_x=5.0/66.3=0.075$ and $T_x=16\,\%$, so a sensor with 100 % is already well into the magnetic regime. At 1 MHz, $p_x=0.178/0.213=0.83$ and $T_x$ is about 1000 %. If $p_x\ge1$, no finite $T$ makes the two parts equal. For $T\to\infty$ the noise tends to $\sqrt{S_{\rm mag}+B_s^2s_{\rm el}}$, which is 0.278 nT/√Hz at 1 MHz.

A higher $T$ can even accompany a worse sensor. Suppose that the process step which raises $T$ from 100 % to 200 % also raises $\varepsilon$. At 10 Hz, where nearly all magnetic noise is slow, the benefit is cancelled by a relative rise of

$$\frac{15.0^2-10.0^2}{66.3^2}\approx2.8\,\%.$$

Any larger rise makes the detectivity worse.

To lower $S_{\rm mag}$ itself, the noise referred to the field at the junction, one must change the quantities in its formula. Four times the area, at the same thickness, voltage, resistance-area product, $B_s$ and $\varepsilon$, gives 34.0 instead of 68.0 nT/√Hz at 10 Hz and $T=100\,\%$. The price is a larger sensor and four times the current. A soft-magnetic flux concentrator works differently: it leaves $S_{\rm mag}$ as it is but enlarges the field at the junction, so a weaker external field can be resolved if the concentrator adds little noise of its own.

## The model beside real junctions

The parameters are round values in the regime of CoFeB/MgO sensor junctions, for which magnetoresistances of 100 % to 200 % at room temperature are roughly typical. The loss angle and the flicker parameter are the least certain, since both vary widely with material and processing. If $a$ were ten times larger, the electrical parts at 10 Hz would grow by $\sqrt{10}$, to 47 and 32 nT/√Hz. The totals would be about 82 and 73 nT/√Hz, and doubling $T$ would gain about 10 % instead of 1.4 %. The noise balance of a given device must therefore be measured before the rule is applied.

Uniform rotation is only approximate in a layer of this size. An edge normal to $\mathbf m$ produces a field of about $\mu_0M_sd/(2\pi s)$ at distance $s$, where $d=5$ nm is the layer thickness, and this equals $B_s$ near $s=0.25$ µm. For an exchange stiffness $A_{\rm ex}$ of roughly 15 pJ/m, exchange ties the magnetization together over $\sqrt{2A_{\rm ex}/(M_sB_s)}\approx70$ nm, far less than 10 µm. $B_s$ and $\varepsilon$ are therefore best read as measured properties of the average response.

Real junctions also break the assumption of a rigid reference layer. If that layer fluctuates by $\delta r_x$, the conductance contains $p(\delta m_y+\delta r_x)$, so this noise also scales with $p$ and is not beaten by a higher $T$. Since $S_m\propto1/B_s$ at a given loss angle and moment, a reference layer with a rough stiffness of 100 mT, and with the same loss angle and moment as the free layer, adds $5/100=5\,\%$ to the magnetic noise power, or about 2.5 % to its root. This share is proportional to its loss angle and inversely proportional to its moment, so ten times the loss angle would add 50 %. The magnetoresistance also falls with bias. If it halves at roughly 0.5 V and falls linearly, it is 5 % lower at 50 mV; $T$ here means the value at the working bias.

The current disturbs the free layer little. The current density is $j=I/A=5\times10^6$ A/m². Treated as a round conductor of diameter $w=10$ µm, the junction has the field $\mu_0jw/4\approx16$ µT at its edge, against $B_s=5$ mT. Each electron transfers an angular momentum of at most about $P\hbar/2$ to the free layer, whose moment per area is $M_sd$ with $d=5$ nm. The spin torque therefore corresponds to a field $\hbar Pj/(2eM_sd)\approx0.2$ µT, with $P=\sqrt p=0.71$ at $T=200\,\%$. The heating is the power per area, $Vj$, times the thermal resistance of a rough heat path through 200 nm of oxide with conductivity 1.4 W/(m K), which gives 0.04 K. The barrier field is 0.33 MV/cm for a 1.5 nm barrier, well below the several MV/cm at which thin MgO roughly breaks down.

## Table of computed values

```
temperature: 300 K; junction side: 10 um
free layer: thickness 5 nm, Ms 1200 kA/m
stiffness field: 5.0 mT; Gilbert damping: 0.010
slow magnetic loss angle: 0.0020 rad
bias: 50 mV; RA at mid-point: 10000 ohm um2
mid-point resistance: 100 ohm; current: 0.500 mA
barrier flicker parameter: 1.0e-09 um2
amplifier noise: 1.0 nV/sqrt(Hz)
shot-noise factor coth(eV/2kT): 1.338
TMR 100 %: contrast p = 0.3333, gain = 33.33 uA/mT
  magnetic current noise at 10 Hz: 2.210 nA/sqrt(Hz)
TMR 200 %: contrast p = 0.5000, gain = 50.00 uA/mT
  magnetic current noise at 10 Hz: 3.315 nA/sqrt(Hz)
white magnetic field noise: 39.6 pT/sqrt(Hz)
frequency 10 Hz: magnetic field noise 66.2929 nT/sqrt(Hz)
  relative electrical noise: 1.001e-06 1/sqrt(Hz)
  TMR 100 %: electrical part 15.0094, total 67.9708 nT/sqrt(Hz)
  TMR 200 %: electrical part 10.0063, total 67.0438 nT/sqrt(Hz)
  fall of total, 100 to 200 % TMR: 1.36 %
  total for infinite TMR: 66.4814 nT/sqrt(Hz)
  TMR at which both parts are equal: 16.3 %
frequency 1000000 Hz: magnetic field noise 0.2133 nT/sqrt(Hz)
  relative electrical noise: 3.560e-08 1/sqrt(Hz)
  TMR 100 %: electrical part 0.5340, total 0.5751 nT/sqrt(Hz)
  TMR 200 %: electrical part 0.3560, total 0.4150 nT/sqrt(Hz)
  fall of total, 100 to 200 % TMR: 27.83 %
  total for infinite TMR: 0.2779 nT/sqrt(Hz)
  TMR at which both parts are equal: 1007.5 %
rise of loss angle that cancels the gain at 10 Hz: 2.85 %
four times the area, TMR 100 %, 10 Hz: 33.986 nT/sqrt(Hz)
simulation: variance / equipartition value: 1.0041
simulation: signal ratio, 200 % to 100 % TMR: 1.5006
simulation: noise ratio, 200 % to 100 % TMR: 1.5007
simulation: field noise power / formula: 1.0395 and 1.0396
neglected: rms m_y 1.18e-03; readout curvature p*m_y 5.88e-04
neglected: reference-layer noise power / free-layer (pinning 100 mT): 5.0 %
neglected: spin-torque field 0.194 uT; own field 15.7 uT
barrier field (1.5 nm): 0.33 MV/cm; heating: 0.036 K
fall of TMR at this bias (half at 0.5 V): 5.0 %
out-of-plane thermal-field correction at 1 MHz: 5.6e-10
fall of response, 10 Hz to 1 MHz: 1.47 %
```
